# Why the Hall sign need not reveal the carrier sign in hopping: test program

```python
"""Hall sign of a carrier hopping around three-site loops.

Result under test: for H = sum J_ab |a><b| with Peierls phases, small polarons on
a triangular lattice (spacing a, binding energy Eb, carrier charge q) have
  mu_H = -(q a^2/hbar) J sqrt(pi/(6 Eb kT)) exp(-Eb/(6 kT)),
for equal static site energies and uniform J. If only |J| is uniform, J becomes |J|
times the mean sign of the loop products J12*J23*J31.
mu_H*B = (velocity along E x z)/(velocity along E), with B along +z.
A hole has charge +e and transfer integrals -J of the electron.
Tests use hbar = a = 1; the worked example uses eV, nm, cm2/Vs.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.sparse import csr_matrix
from scipy.special import dawsn

PI = np.pi
ROOT3 = np.sqrt(3.0)


def normal(x, mean, var):
    return np.exp(-(x - mean)**2 / (2 * var)) / np.sqrt(2 * PI * var)


def coincidence(offsets, Eb, kT):
    """Density for the carrier's site to be level with all the other sites.
    offsets: static energies of the other sites relative to the carrier's site."""
    var = 2 * Eb * kT
    s = np.sqrt(var)
    e = np.linspace(-2 * Eb - 10 * s, 10 * s, 3001)
    f = normal(e, -2 * Eb, var)
    for d in offsets:
        f = f * normal(e, d, var)
    return f.sum() * (e[1] - e[0])


def pair_density(Eb, kT):
    return np.exp(-Eb / (2 * kT)) / np.sqrt(8 * PI * Eb * kT)


def triple_density(Eb, kT):
    return np.exp(-2 * Eb / (3 * kT)) / (4 * ROOT3 * PI * Eb * kT)


def hall_factor(Eb, kT):
    return np.sqrt(PI / (6 * Eb * kT)) * np.exp(-Eb / (6 * kT))


def even_shift(J, Eb, kT):
    """Relative change of the direct rate from one triangle, even in flux."""
    v = 3 * Eb * kT
    return 2 * J * np.sqrt(2 / v) * dawsn(-Eb / np.sqrt(2 * v))


EB, KT = 1.0, 0.5           # test values, thermal energy spread = 1
assert abs(coincidence([0], EB, KT) / pair_density(EB, KT) - 1) < 1e-8
assert abs(coincidence([0, 0], EB, KT) / triple_density(EB, KT) - 1) < 1e-8
h = 1e-3
slope = (coincidence([h, 0], EB, KT) - coincidence([-h, 0], EB, KT)) / (2 * h)
assert abs(slope / triple_density(EB, KT) * (-3 * KT) - 1) < 1e-4

# ---- Peierls phase against the Lorentz force on a wave packet ----


def peierls(ra, rb, qB):
    """Phase factor of <a|H|b>, symmetric gauge, straight path from b to a."""
    return np.exp(0.5j * qB * (rb[0] * ra[1] - rb[1] * ra[0]))


STEPS = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]
VEC = np.array([[m + n / 2, n * ROOT3 / 2] for m, n in STEPS])


def lorentz_ratio(J, qB=0.02, half=20, width=3.5, k=0.1):
    """Sideways acceleration divided by -qB*vx*(1/m), with 1/m = -3J at k=0."""
    cells = [(m, n) for m in range(-half, half + 1) for n in range(-half, half + 1)]
    index = {c: i for i, c in enumerate(cells)}
    pos = np.array([[m + n / 2, n * ROOT3 / 2] for m, n in cells])
    rows, cols, vals = [], [], []
    for (m, n), b in index.items():
        for dm, dn in STEPS:
            a = index.get((m + dm, n + dn))
            if a is not None:
                rows.append(a)
                cols.append(b)
                vals.append(J * peierls(pos[a], pos[b], qB))
    H = csr_matrix((vals, (rows, cols)), shape=(len(cells), len(cells)))
    x, y = pos.T
    psi = np.exp(-(x**2 + y**2) / (4 * width**2) + 1j * k * x)
    psi = psi / np.linalg.norm(psi)
    Hpsi = H @ psi
    vx = np.vdot(psi, 1j * (H @ (x * psi) - x * Hpsi)).real
    vy_psi = 1j * (H @ (y * psi) - y * Hpsi)
    ay = -2 * np.vdot(Hpsi, vy_psi).imag
    return ay / (-qB * vx * (-3 * J))


lorentz = [lorentz_ratio(J) for J in (-1.0, 1.0)]
assert all(abs(r - 1) < 0.05 for r in lorentz)

# ---- hopping rates from exact three-level dynamics ----
TRI = np.array([[0, 0], [1, 0], [0.5, ROOT3 / 2]])   # site 2 is left of 0 -> 1
AREA = ROOT3 / 4


def loop_hamiltonian(J01, J12, J20, qB):
    H = np.zeros((3, 3), complex)
    for a, b, J in ((0, 1, J01), (1, 2, J12), (2, 0, J20)):
        H[a, b] = J * peierls(TRI[a], TRI[b], qB)
        H[b, a] = np.conj(H[a, b])
    return H


def dynamic_rate(hop, t1=8.0, t2=16.0):
    """Growth rate of the site-1 probability, start on site 0, thermal average."""
    var = 2 * EB * KT
    s = np.sqrt(var)
    g = np.arange(-10 * s, 10 * s, 0.2 * s)
    X, Y = np.meshgrid(g, g, indexing="ij")
    weight = np.exp(-(X**2 - X * Y + Y**2) / (3 * var)) / (2 * PI * ROOT3 * var)
    weight = weight.ravel() * (0.2 * s)**2
    H = np.tile(hop, (weight.size, 1, 1))
    H[:, 1, 1] = 2 * EB + X.ravel()
    H[:, 2, 2] = 2 * EB + Y.ravel()
    E, V = np.linalg.eigh(H)
    overlap = V[:, 1, :] * V[:, 0, :].conj()
    P = [np.sum(weight * abs((overlap * np.exp(-1j * E * t)).sum(1))**2)
         for t in (t1, t2)]
    return (P[1] - P[0]) / (t2 - t1)


J0 = 1e-3
QB = (PI / 2) / AREA
w2_formula = 2 * PI * J0**2 * pair_density(EB, KT)
w3_formula = 4 * PI**2 * J0**3 * triple_density(EB, KT)
odd_ratios = []
for s1 in (1, -1):
    for s2 in (1, -1):
        for s3 in (1, -1):
            up, down = [dynamic_rate(loop_hamiltonian(s1*J0, s2*J0, s3*J0, b))
                        for b in (QB, -QB)]
            expected = -s1 * s2 * s3 * w3_formula
            odd_ratios.append((up - down) / 2 / expected)
            assert abs((up + down) / 2 / w2_formula - 1) < 5e-3
assert max(abs(r - 1) for r in odd_ratios) < 5e-3

plus, minus = [dynamic_rate(loop_hamiltonian(J, J, J, 0.0)) for J in (J0, -J0)]
even_ratio = (plus - minus) / (plus + minus) / even_shift(J0, EB, KT)
assert abs(even_ratio - 1) < 0.02

# ---- a hole from the three-site Fock space ----
lower, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
ann = [np.kron(np.kron(lower, one), one),
       np.kron(np.kron(parity, lower), one),
       np.kron(np.kron(parity, parity), lower)]
full = np.zeros(8)
full[7] = 1.0


def hole_hamiltonian(He):
    HF = sum(He[a, b] * ann[a].T @ ann[b] for a in range(3) for b in range(3))
    states = [c @ full for c in ann]
    return np.array([[u @ HF @ v for v in states] for u in states])


# the electron has q = -1, so the field +B enters its Hamiltonian as qB = -QB
electron_H = [loop_hamiltonian(J0, J0, J0, b) for b in (-QB, QB)]
e_up, e_dn = [dynamic_rate(H) for H in electron_H]
h_up, h_dn = [dynamic_rate(hole_hamiltonian(H)) for H in electron_H]
hole_ratio = (h_up - h_dn) / (e_up - e_dn)
assert abs(hole_ratio - 1) < 5e-3

# ---- Hall mobility from a master equation on a periodic lattice ----
L = 6


def bond_sign(signs, m, n, d):
    d %= 6
    if d >= 3:
        m, n, d = m + STEPS[d][0], n + STEPS[d][1], d - 3
    return signs[m % L, n % L, d]


def loop_sign(signs, m, n, d):
    """Sign product of the triangle to the left of the bond in direction d."""
    d %= 6
    return (bond_sign(signs, m, n, d) * bond_sign(signs, m, n, d + 1)
            * bond_sign(signs, m + STEPS[d][0], n + STEPS[d][1], d + 2))


def drift_velocity(signs, flux, force, J=0.01):
    delta = -VEC[:, 0] * force            # force qE along x
    direct = [2 * PI * J**2 * coincidence([delta[d]], EB, KT) for d in range(6)]
    amp = 4 * PI**2 * J**3 * np.sin(flux)
    left = [amp * coincidence([delta[d], delta[(d + 1) % 6]], EB, KT) for d in range(6)]
    right = [amp * coincidence([delta[d], delta[d - 1]], EB, KT) for d in range(6)]
    M = np.zeros((L * L, L * L))
    out = np.zeros((L * L, 2))
    for m in range(L):
        for n in range(L):
            i = m * L + n
            for d, (dm, dn) in enumerate(STEPS):
                w = (direct[d] - loop_sign(signs, m, n, d) * left[d]
                     + loop_sign(signs, m, n, d - 1) * right[d])
                j = ((m + dm) % L) * L + (n + dn) % L
                M[j, i] += w
                M[i, i] -= w
                out[i] += w * VEC[d]
    M[0] = 1.0
    rhs = np.zeros(L * L)
    rhs[0] = 1.0
    return np.linalg.solve(M, rhs) @ out


def hall_test(signs, flux=1e-3, force=1e-2, J=0.01):
    v = {(b, f): drift_velocity(signs, b * flux, f * force, J)
         for b in (1, -1) for f in (1, -1)}
    vy = (v[1, 1] - v[-1, 1] - v[1, -1] + v[-1, -1])[1] / 4
    vx = (v[1, 1] + v[-1, 1] - v[1, -1] - v[-1, -1])[0] / 4
    mean = np.mean([loop_sign(signs, m, n, d)
                    for m in range(L) for n in range(L) for d in (0, 1)])
    unit = -(flux / AREA) * J * hall_factor(EB, KT)
    drift_ratio = vx / force / (1.5 * 2 * PI * J**2 * pair_density(EB, KT) / KT)
    return -vy / vx / unit, mean, drift_ratio


rng = np.random.default_rng(3)
lattice_results = []
for flipped in (0.0, 0.15, 0.85, 1.0):
    signs = np.where(rng.random((L, L, 3)) < flipped, -1, 1)
    got, mean, drift_ratio = hall_test(signs)
    assert abs(got - mean) < 2e-3
    assert abs(drift_ratio - 1) < 2e-3
    lattice_results.append((flipped, mean, got))

# ---- loop sign from p-orbital orientation ----
ALPHA = 4.0                                # Gaussian exponent times side squared
centres = TRI - TRI.mean(0)
grid = np.arange(-2.6, 2.6, 0.08)
GX, GY, GZ = np.meshgrid(grid, grid, grid, indexing="ij")


def p_orbital(c, u):
    x, y = GX - c[0], GY - c[1]
    f = (u[0] * x + u[1] * y) * np.exp(-ALPHA * (x**2 + y**2 + GZ**2))
    return f / np.sqrt(np.sum(f**2))


radial = centres / np.linalg.norm(centres, axis=1)[:, None]
tangential = np.column_stack([-radial[:, 1], radial[:, 0]])
S_sigma = (1 - ALPHA) * np.exp(-ALPHA / 2)
S_pi = np.exp(-ALPHA / 2)
overlaps = {}
for name, dirs in (("radial", radial), ("tangential", tangential)):
    orb = [p_orbital(c, u) for c, u in zip(centres, dirs)]
    S = [np.sum(orb[a] * orb[b]) for a, b in ((0, 1), (1, 2), (2, 0))]
    bond = centres[1] - centres[0]
    along = (dirs[0] @ bond) * (dirs[1] @ bond)
    rule = S_sigma * along + S_pi * (dirs[0] @ dirs[1] - along)
    assert max(abs(np.array(S) - rule)) < 1e-5
    overlaps[name] = (S[0], np.sign(np.prod(-np.array(S))))
assert overlaps["radial"][1] == -1 and overlaps["tangential"][1] == 1

# ---- quantum-phonon exponent from oscillator traces ----


def phonon_exponent(sites, Eb, kT, hw):
    u = hw / (2 * kT)
    return sites * Eb / hw * (np.cosh(u) - np.cosh(u - 2 * u / sites)) / np.sinh(u)


size, beta = 80, 1.5
number = np.diag(np.arange(size, dtype=float))
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
shifted = number - (ladder + ladder.T)     # binding energy 1, phonon energy 1
for sites in (2, 3):
    tau = beta / sites
    ratio = (np.trace(expm(-tau * shifted) @ expm(-(beta - tau) * number))
             / np.trace(expm(-beta * number)))
    exponent = sites * (tau - np.log(ratio))
    assert abs(exponent - phonon_exponent(sites, 1.0, 1 / beta, 1.0)) < 1e-6

# ---- worked example ----
e, hbar = const.e, const.hbar
a, Eb, J, hw, T, B = 0.4e-9, 0.4, 5e-3, 0.020, 300.0, 1.0
kT = const.k * T / e
hbar_eV = hbar / e
w2 = 2 * PI / hbar_eV * J**2 * pair_density(Eb, kT)
flux = e * B * AREA * a**2 / hbar
w3 = 4 * PI**2 / hbar_eV * J**3 * np.sin(flux) * triple_density(Eb, kT)
mu_d = 1.5 * a**2 * w2 / kT * 1e4


def mu_hall(charge, transfer):
    return -charge * e * a**2 / hbar * transfer * hall_factor(Eb, kT) * 1e4


mu = abs(mu_hall(1, J))
assert abs(2 / ROOT3 * w3 / w2 / B * 1e4 / mu - 1) < 1e-6

print("TESTS")
print(f"Lorentz force, found/expected, J<0 and J>0: {lorentz[0]:.3f} {lorentz[1]:.3f}")
print(f"odd rate, dynamics/formula, 8 sign patterns: {min(odd_ratios):.4f} to {max(odd_ratios):.4f}")
print(f"even three-site shift, dynamics/formula: {even_ratio:.4f}")
print(f"odd rate, hole/electron, same electron J and B: {hole_ratio:.4f}")
print("Hall mobility relative to uniform lattice with J>0:")
for flipped, mean, got in lattice_results:
    print(f"  flip probability {flipped:.2f}: mean loop sign {mean:+.4f}, Hall {got:+.4f}")
for name, (S, sign) in overlaps.items():
    print(f"p orbitals {name}: overlap {S:+.4f}, sign of J product {sign:+.0f}")
print("EXAMPLE INPUTS")
print(f"a = {a*1e9:.2f} nm, Eb = {Eb:.2f} eV, |J| = {J*1e3:.1f} meV")
print(f"phonon = {hw*1e3:.0f} meV, T = {T:.0f} K, kT = {kT*1e3:.2f} meV, B = {B:.1f} T")
print("EXAMPLE RESULTS")
print(f"pair coincidence density P0 = {pair_density(Eb, kT):.3e} 1/eV")
print(f"triple coincidence density C0 = {triple_density(Eb, kT):.3e} 1/eV^2")
print(f"direct hop rate w2 = {w2:.3e} 1/s")
print(f"loop phase at B = {flux:.3e} rad")
print(f"odd rate |w3| at B = {w3:.3e} 1/s")
print(f"drift mobility magnitude = {mu_d:.3e} cm2/Vs")
print(f"Hall mobility magnitude = {mu:.3e} cm2/Vs")
print(f"Hall/drift mobility = {mu/mu_d:.1f}")
print(f"Hall density / true density = {mu_d/mu:.4f}")
print(f"Hall angle at B = {mu*1e-4*B:.3e} rad")
print(f"direct-rate barrier Eb/2 = {Eb/2:.3f} eV, Hall barrier Eb/6 = {Eb/6:.4f} eV")
for Je in (-J, J):
    print(f"electron J = {Je*1e3:+.1f} meV: mu_H electron {mu_hall(-1, Je):+.3e},"
          f" hole {mu_hall(1, -Je):+.3e} cm2/Vs")
print("NEGLECTED EFFECTS")
spread = np.sqrt(2 * Eb * kT)
print(f"thermal site-energy spread = {spread*1e3:.1f} meV")
q2, q3 = [phonon_exponent(n, Eb, kT, hw) for n in (2, 3)]
print(f"quantum phonons, exponential factor of w2: x {np.exp(Eb/(2*kT)-q2):.3f}")
print(f"quantum phonons, exponential factor of mu_H: x {np.exp(Eb/(6*kT)-(q3-q2)):.3f}")
attempt = w2 * np.exp(Eb / (2 * kT)) / (hw / (2 * PI * hbar_eV))
print(f"hop probability per phonon period at the barrier = {attempt:.3f}")
print(f"even three-site shift of w2, two triangles, carrier's own J>0: {200*even_shift(J, Eb, kT):+.1f} %")
for off in (0.03, -0.03):
    change = (coincidence([off, off], Eb, kT) / coincidence([off], Eb, kT)
              * pair_density(Eb, kT) / triple_density(Eb, kT))
    print(f"both other sites offset {off*1e3:+.0f} meV: C/P on bonds to the first site changes x {change:.3f}")
field = 0.01                               # MV/cm
print(f"qEa/(2kT) at {field:.2f} MV/cm = {field*1e8*a/(2*kT):.4f}")
density = 1e18                             # cm^-3
print(f"site occupation at {density:.0e} cm^-3, one site per a^3 = {density*1e6*a**3:.1e}")
print("OK")
```

Output:

```
TESTS
Lorentz force, found/expected, J<0 and J>0: 0.988 0.988
odd rate, dynamics/formula, 8 sign patterns: 0.9996 to 0.9996
even three-site shift, dynamics/formula: 0.9999
odd rate, hole/electron, same electron J and B: 1.0000
Hall mobility relative to uniform lattice with J>0:
  flip probability 0.00: mean loop sign +1.0000, Hall +1.0000
  flip probability 0.15: mean loop sign +0.4444, Hall +0.4444
  flip probability 0.85: mean loop sign -0.2222, Hall -0.2222
  flip probability 1.00: mean loop sign -1.0000, Hall -1.0000
p orbitals radial: overlap +0.3383, sign of J product -1
p orbitals tangential: overlap -0.2030, sign of J product +1
EXAMPLE INPUTS
a = 0.40 nm, Eb = 0.40 eV, |J| = 5.0 meV
phonon = 20 meV, T = 300 K, kT = 25.85 meV, B = 1.0 T
EXAMPLE RESULTS
pair coincidence density P0 = 8.565e-04 1/eV
triple coincidence density C0 = 1.472e-04 1/eV^2
direct hop rate w2 = 2.044e+08 1/s
loop phase at B = 1.053e-04 rad
odd rate |w3| at B = 1.162e+02 1/s
drift mobility magnitude = 1.898e-05 cm2/Vs
Hall mobility magnitude = 6.561e-03 cm2/Vs
Hall/drift mobility = 345.8
Hall density / true density = 0.0029
Hall angle at B = 6.561e-07 rad
direct-rate barrier Eb/2 = 0.200 eV, Hall barrier Eb/6 = 0.0667 eV
electron J = -5.0 meV: mu_H electron -6.561e-03, hole -6.561e-03 cm2/Vs
electron J = +5.0 meV: mu_H electron +6.561e-03, hole +6.561e-03 cm2/Vs
NEGLECTED EFFECTS
thermal site-energy spread = 143.8 meV
quantum phonons, exponential factor of w2: x 1.100
quantum phonons, exponential factor of mu_H: x 1.018
hop probability per phonon period at the barrier = 0.097
even three-site shift of w2, two triangles, carrier's own J>0: -6.4 %
both other sites offset +30 meV: C/P on bonds to the first site changes x 0.821
both other sites offset -30 meV: C/P on bonds to the first site changes x 1.209
qEa/(2kT) at 0.01 MV/cm = 0.0077
site occupation at 1e+18 cm^-3, one site per a^3 = 6.4e-05
OK
```
